# Interstitial Diffusion over Alternating Tetrahedral Sites in 3C-SiC

## Result and setting

An interstitial atom in 3C-SiC can rest on two kinds of tetrahedral site: T\(_\mathrm{C}\), surrounded by four carbon atoms, and T\(_\mathrm{Si}\), surrounded by four silicon atoms. Each hop takes it from one kind to the other. If \(\Gamma_C\) and \(\Gamma_S\) are the total rates of escape from T\(_\mathrm{C}\) and T\(_\mathrm{Si}\), and \(a\) is the cubic lattice constant, its diffusivity is

\[
D=\frac{d^2}{6}\,H=\frac{a^2}{32}\,H,\qquad
H=\frac{2}{1/\Gamma_C+1/\Gamma_S},\qquad d=\frac{\sqrt3}{4}\,a .
\tag{1}
\]

Here \(d\) is the hop length and \(H\) is the harmonic mean of the two escape rates. "Total" means summed over the four exits of a site, so each rate is four times the rate along one path.

The assumptions are these. A single interstitial, in one fixed charge state, moves in a perfect crystal without an electric field. It stays on each site long enough to lose all memory of its arrival, so that escape has a constant rate and the four exits are equally likely. It neither changes places with lattice atoms nor jumps directly between two sites of the same kind. The coefficient \(D\) describes the interstitial itself. The self-diffusion coefficient of the crystal depends in addition on the concentration of interstitials and on their exchange with lattice atoms.

## The network of sites

Put silicon atoms on the face-centred cubic (fcc) points, including the origin, and carbon atoms on the same points shifted by \((a/4)(1,1,1)\). The point \((a/2)(1,1,1)\) then has four carbon neighbours at distance \(d\), one of them at \((a/4)(1,1,1)\), while the nearest silicon atoms are farther off, at \(a/2\). It is a T\(_\mathrm{C}\) site. The point \((3a/4)(1,1,1)\) has four silicon neighbours at distance \(d\), one of them at \(a(1,1,1)\), and is a T\(_\mathrm{Si}\) site. Fcc translations generate all other sites of each kind.

From a T\(_\mathrm{C}\) site the four nearest T\(_\mathrm{Si}\) sites are reached by

\[
\mathbf e_1=\tfrac a4(1,1,1),\quad
\mathbf e_2=\tfrac a4(1,-1,-1),\quad
\mathbf e_3=\tfrac a4(-1,1,-1),\quad
\mathbf e_4=\tfrac a4(-1,-1,1).
\tag{2}
\]

The hops out of a T\(_\mathrm{Si}\) site are the reverses, \(-\mathbf e_i\). Each vector has squared length \(3a^2/16=d^2\). Adding the components in (2) gives zero in every column. In the sum of products, each diagonal element is \(4(a/4)^2=a^2/4\), and each off-diagonal element contains two positive and two negative terms that cancel. Hence

\[
\sum_{i=1}^4\mathbf e_i=0,\qquad
\sum_{i=1}^4\mathbf e_i\mathbf e_i^{\mathsf T}=\frac{a^2}{4}\,\mathbf 1=\frac{4d^2}{3}\,\mathbf 1 .
\tag{3}
\]

## Why the hops are uncorrelated

After \(N\) hops the displacement is

\[
\mathbf R=\sum_{n=1}^{N}\sigma_n\,\mathbf e_{j_n},
\tag{4}
\]

where \(\sigma_n=+1\) for a hop out of T\(_\mathrm{C}\), \(\sigma_n=-1\) for a hop out of T\(_\mathrm{Si}\), and \(j_n\) labels the exit taken. The signs alternate strictly. This might suggest a correlation between successive hops, so the square has to be worked out:

\[
\langle R^2\rangle_N=\sum_{n}\langle|\mathbf e_{j_n}|^2\rangle
+2\sum_{m<n}\sigma_m\sigma_n\,\langle\mathbf e_{j_m}\!\cdot\mathbf e_{j_n}\rangle .
\tag{5}
\]

The first sum is \(Nd^2\). In the second, the exits \(j_m\) and \(j_n\) are chosen independently, so the average of the product is the product of the averages, \(\langle\mathbf e\rangle\cdot\langle\mathbf e\rangle\). By (3), \(\langle\mathbf e\rangle=\frac14\sum_i\mathbf e_i=0\). Every cross term vanishes, whatever the signs.

The waiting times do not depend on which exit is taken. We may therefore average over the number of hops made in time \(t\) separately:

\[
\langle R^2\rangle=d^2\,\langle N(t)\rangle .
\tag{6}
\]

The same argument applied to the tensor \(\mathbf R\mathbf R^{\mathsf T}\), with the second relation in (3), gives \(\langle\mathbf R\mathbf R^{\mathsf T}\rangle=\frac13d^2\langle N\rangle\mathbf 1\), so the diffusion is isotropic. The argument needs equivalent exits. Strain along [111] distinguishes \(\mathbf e_1\) from the other three; the mean hop from a site is then no longer zero in general, and (6) fails.

## Counting the hops

Let \(p(t)\) be the probability that the interstitial is on a T\(_\mathrm{C}\) site. It leaves at rate \(\Gamma_C\) and returns at rate \(\Gamma_S\):

\[
\frac{dp}{dt}=-\Gamma_C\,p+\Gamma_S(1-p)=\Gamma_S-s\,p,\qquad s=\Gamma_C+\Gamma_S .
\tag{7}
\]

The stationary values, for which \(dp/dt=0\), are

\[
p_C=\frac{\Gamma_S}{s},\qquad p_S=1-p_C=\frac{\Gamma_C}{s}.
\tag{8}
\]

Both kinds of site are visited equally often, but the interstitial spends more of its time on the kind that is harder to leave. The mean hop rate in the stationary state is

\[
p_C\Gamma_C+p_S\Gamma_S=\frac{2\Gamma_C\Gamma_S}{\Gamma_C+\Gamma_S}
=\frac{2}{1/\Gamma_S+1/\Gamma_C}=H ,
\tag{9}
\]

where the second form follows on dividing numerator and denominator by \(\Gamma_C\Gamma_S\). There is a direct reading. The mean stays are \(\tau_C=1/\Gamma_C\) and \(\tau_S=1/\Gamma_S\). Because the sites alternate, two hops take the mean time \(\tau_C+\tau_S\). Times add along the path, and the mean rate is two divided by their sum.

If the interstitial starts out of equilibrium, with \(p(0)=p_0\), equation (7) gives \(p(t)=p_C+(p_0-p_C)e^{-st}\). The hop rate at time \(t\) is

\[
\frac{d\langle N\rangle}{dt}=\Gamma_C\,p+\Gamma_S(1-p)=H+(\Gamma_C-\Gamma_S)(p_0-p_C)\,e^{-st},
\tag{10}
\]

and integration from zero yields

\[
\langle N(t)\rangle=Ht+\frac{(\Gamma_C-\Gamma_S)(p_0-p_C)}{s}\left(1-e^{-st}\right).
\tag{11}
\]

The second term is smaller than one hop in magnitude, since \(|\Gamma_C-\Gamma_S|<s\) and \(|p_0-p_C|\le1\). It does not grow with time and cannot affect \(D\). In three dimensions \(\langle R^2\rangle\to6Dt\) at long times, so (6) and (11) give \(D=d^2H/6\). With \(d^2=3a^2/16\) this becomes

\[
D=\frac{a^2}{32}H=\frac{a^2}{16}\,\frac{\Gamma_C\Gamma_S}{\Gamma_C+\Gamma_S},
\tag{12}
\]

which proves (1).

## A second route: decay of a density wave

Diffusion can also be read from the decay of a long density wave. Let \(P_C(\mathbf r,t)\) and \(P_S(\mathbf r,t)\) be the probabilities on individual sites. A T\(_\mathrm{Si}\) site at \(\mathbf r\) is fed from \(\mathbf r-\mathbf e_i\), and a T\(_\mathrm{C}\) site from \(\mathbf r+\mathbf e_i\), each path carrying a quarter of the total rate. Multiplying by \(e^{i\mathbf k\cdot\mathbf r}\) and summing over sites gives

\[
\frac{d}{dt}\begin{pmatrix}\tilde P_C\\ \tilde P_S\end{pmatrix}
=\begin{pmatrix}-\Gamma_C&\Gamma_S f^*\\ \Gamma_C f&-\Gamma_S\end{pmatrix}
\begin{pmatrix}\tilde P_C\\ \tilde P_S\end{pmatrix},\qquad
f=\frac14\sum_i e^{i\mathbf k\cdot\mathbf e_i}.
\tag{13}
\]

The eigenvalues \(\lambda\) satisfy \((\lambda+\Gamma_C)(\lambda+\Gamma_S)-\Gamma_C\Gamma_S|f|^2=0\), that is,

\[
\lambda^2+s\lambda+\Gamma_C\Gamma_S\left(1-|f|^2\right)=0 .
\tag{14}
\]

For small \(k\), the linear term of \(f\) vanishes by (3), and the quadratic term is \(-\frac12\cdot\frac14\sum_i(\mathbf k\cdot\mathbf e_i)^2=-k^2d^2/6\). The cubic term is imaginary and enters \(|f|^2\) only beyond fourth order. Thus \(1-|f|^2=k^2d^2/3+O(k^4)\). One root of (14) stays near \(-s\) and describes the equalisation between the two kinds of site, as in (11). The other is small. For it \(\lambda^2\) is of order \(k^4\) and can be dropped, so

\[
\lambda=-\frac{\Gamma_C\Gamma_S}{s}\,\frac{d^2}{3}\,k^2+O(k^4).
\tag{15}
\]

A diffusing density wave decays as \(e^{-Dk^2t}\). Comparison gives \(D=d^2\Gamma_C\Gamma_S/(3s)=d^2H/6\), in agreement with (12).

The matrix in (13) was also diagonalised numerically at \(kd=0.02\), for \(\Gamma_S/\Gamma_C=0.05\), 1, 7 and 300 and four directions of \(\mathbf k\). The resulting diffusivities agree with (1) to within 0.1 %.

A random walk simulated with 20,000 interstitials at \(\Gamma_S=5\Gamma_C\), for a time \(60/\Gamma_C\), gave 0.984 times the predicted \(D\). For a nearly Gaussian displacement the relative standard error is about \(\sqrt{2/3}/\sqrt{20000}=0.6\,\%\), so the deviation is nearly three standard errors. It is an unlucky sample rather than a bias: a walk of 300,000 interstitials under the same conditions gives \(1.000\pm0.002\). The diagonalisation is the sharper test. An arithmetic mean would have given a value 1.8 times larger than (1), which the simulation excludes.

## Limits

For equal rates \(\Gamma\), \(H=\Gamma\) and \(D=d^2\Gamma/6\), the usual result for one kind of site.

If T\(_\mathrm{Si}\) is left very quickly, \(\Gamma_S\gg\Gamma_C\), then \(H\to2\Gamma_C\) and

\[
D\to\frac{d^2\Gamma_C}{3}=\frac{a^2\Gamma_C}{16}.
\tag{16}
\]

The factor of two relative to \(d^2\Gamma_C/6\) arises because each escape from T\(_\mathrm{C}\) is followed almost at once by a second hop. The same value follows from a walk on the T\(_\mathrm{C}\) sites alone. A double hop has displacement \(\mathbf e_i-\mathbf e_j\). With probability \(1/4\), \(j=i\) and the interstitial is back where it began. Otherwise, since (2) gives \(\mathbf e_i\cdot\mathbf e_j=-a^2/16=-d^2/3\),

\[
|\mathbf e_i-\mathbf e_j|^2=2d^2+\tfrac23d^2=\tfrac83d^2=\frac{a^2}{2}.
\tag{17}
\]

The diffusivity is therefore \(\frac16\,\Gamma_C\cdot\frac34\cdot\frac{a^2}{2}=a^2\Gamma_C/16\), as in (16). The fast site no longer sets the pace, but it still causes one double hop in four to be wasted.

For any ratio of the rates, at fixed \(\Gamma_C\), equation (1) gives \(D/(d^2\Gamma_C/6)=2x/(1+x)\) with \(x=\Gamma_S/\Gamma_C\). The values from (13) are 0.182, 1.000, 1.500, 1.818 and 1.980 for \(x=0.1\), 1, 3, 10 and 100. Speeding up the faster site soon brings little, and never more than the factor of two.

## Temperature dependence

Let each rate be thermally activated,

\[
\Gamma_X=4\nu_X\,e^{-\beta E_X},\qquad \beta=\frac1{k_BT},\qquad X=C,S,
\tag{18}
\]

with attempt frequency \(\nu_X\) per path, taken as independent of temperature, and barrier \(E_X\). Both directions of a hop cross the same saddle, so \(E_C-E_S\) is the energy of T\(_\mathrm{Si}\) above that of T\(_\mathrm{C}\). In terms of the mean stays, (1) reads \(D=d^2/[3(\tau_C+\tau_S)]\). Since \(\tau_X=e^{\beta E_X}/(4\nu_X)\), we have \(d\tau_X/d\beta=E_X\tau_X\), and at fixed \(d\)

\[
-\frac{d\ln D}{d\beta}=\frac{\tau_CE_C+\tau_SE_S}{\tau_C+\tau_S}=p_CE_C+p_SE_S .
\tag{19}
\]

The last step uses \(\tau_C/(\tau_C+\tau_S)=\Gamma_S/s=p_C\). The activation energy is the barrier averaged over the occupation of the sites. For barriers of 1.0 and 0.8 eV, equal attempt frequencies and \(\beta=8\ \mathrm{eV^{-1}}\), the right-hand side is 0.9664 eV; numerical differentiation of the diffusivity obtained from (13) gives the same value. When the site energies differ by many \(k_BT\) and the attempt frequencies are comparable, the deeper site holds nearly all the weight, and its barrier is the one seen in an Arrhenius plot.

## Worked example: a hot, strongly p-type crystal

Take \(a=0.436\) nm, \(E_C=3.0\) eV, \(E_S=1.2\) eV, \(\nu_C=\nu_S=10\) THz and \(T=1800\) K. These are round model inputs. They are meant to lie roughly in the regime of a highly charged silicon interstitial in p-type material, with T\(_\mathrm{C}\) the deep site.

With \(k_BT=0.1551\) eV, equation (18) gives

\[
\Gamma_C=4\times10^{13}\,e^{-3.0/0.1551}\ \mathrm{s^{-1}}=1.59\times10^5\ \mathrm{s^{-1}},\qquad
\Gamma_S=1.75\times10^{10}\ \mathrm{s^{-1}} .
\tag{20}
\]

The mean stays are 6.3 µs on T\(_\mathrm{C}\) and 57 ps on T\(_\mathrm{Si}\), and the occupation of T\(_\mathrm{Si}\) is \(9.1\times10^{-6}\). The harmonic mean is \(H=3.19\times10^5\ \mathrm{s^{-1}}\), twice \(\Gamma_C\) to this accuracy. Hence

\[
D=\frac{(4.36\times10^{-8}\ \mathrm{cm})^2}{32}\times3.19\times10^5\ \mathrm{s^{-1}}
=1.9\times10^{-11}\ \mathrm{cm^2/s},
\tag{21}
\]

or \(1.9\times10^{-15}\ \mathrm{m^2/s}\). In 1 s the root-mean-square displacement \(\sqrt{6Dt}\) is 107 nm, provided the interstitial is not captured on the way. An arithmetic mean of the rates would be dominated by the short stays on T\(_\mathrm{Si}\) and would overstate \(D\) by a factor of \(2.7\times10^4\).

With the other inputs fixed, \(D\) rises from \(7.5\times10^{-14}\) cm²/s at 1400 K to \(1.3\times10^{-10}\) cm²/s at 2000 K. The slope corresponds to 3.0 eV, the barrier out of the deep site, as (19) requires.

## What the model leaves out

**Memory.** Suppose that an interstitial leaves T\(_\mathrm{Si}\) by the way it came with probability \(r\), the other three exits sharing the rest equally, while exits from T\(_\mathrm{C}\) remain random and the mean stays are unchanged. Then

\[
\langle\mathbf e_i\cdot(-\mathbf e_j)\rangle=-r\,d^2+(1-r)\frac{d^2}{3}=\frac{1-4r}{3}\,d^2 ,
\tag{22}
\]

and the mean square of a double hop is \(2d^2[1+(1-4r)/3]\). Successive double hops stay uncorrelated, because each begins with a random exit from T\(_\mathrm{C}\). Thus \(D\) is multiplied by \(1+(1-4r)/3\), which lies between 0 for certain return and \(4/3\) for no return; \(r=1/4\) restores (1). If memory lasts ten vibration periods, or 1 ps, and the escape rate during that time is already \(\Gamma_S\), the fraction of escapes affected is \(1-e^{-\Gamma_S\times1\,\mathrm{ps}}=1.7\,\%\), and the relative change of \(D\) is at most this large. This is not a general bound. It rests on the assumed \(E_S\): the same estimate gives 21 % for \(E_S=0.8\) eV and 80 % for 0.5 eV, where the assumption of lost memory fails. An interstitial that has just crossed the saddle still carries excess energy, and until the lattice has taken it up, escape can be much faster than \(\Gamma_S\). How often this happens depends on the rate of energy loss, which the model does not describe.

**A short cut.** Let direct jumps to the twelve nearest T\(_\mathrm{C}\) sites, at distance \(a/\sqrt2\), have total rate \(\Gamma_b\). They occur while T\(_\mathrm{C}\) is occupied, and their directions also average to zero, so they add

\[
\Delta D=\frac{1}{6}\,p_C\Gamma_b\,\frac{a^2}{2}=p_C\Gamma_b\,\frac{a^2}{12}.
\tag{23}
\]

Dividing by \(D=p_C\Gamma_Ca^2/16\) gives \(\Delta D/D=4\Gamma_b/(3\Gamma_C)\). For an assumed barrier 0.5 eV above \(E_C\) and the same attempt frequency per path, \(\Gamma_b/\Gamma_C=3e^{-0.5/0.1551}\), and the addition is 16 %. Twelve exits and longer jumps partly offset the higher barrier.

**Smaller corrections and the barrier.** Tunnelling through a parabolic saddle with an assumed frequency of 10 THz raises the rates by 0.3 %. An assumed linear expansion of \(5\times10^{-6}\ \mathrm{K^{-1}}\) from 300 K raises \(a^2\), and hence \(D\) at fixed rates, by 1.5 %. An error of 0.1 eV in \(E_C\) changes \(D\) by a factor of 1.9, far more than either.

**The real material.** Multi-eV barriers are plausible for this charged defect, but the chosen values are not predictions for it. A silicon interstitial can also advance by displacing a lattice silicon atom (kick-out), which the model excludes; where that barrier is close to \(E_C\), this channel can carry as much of the transport as the path treated here, or more. A temperature of 1800 K belongs to high-temperature annealing; it is above the melting point of silicon, so a 3C-SiC film on a silicon substrate could not be treated this way. The assumption most easily broken is the fixed charge state. With a rough gap of 1.7 eV at 1800 K, effective masses of 0.7 (electrons) and 1.2 (holes) free-electron masses, and \(10^{20}\ \mathrm{cm^{-3}}\) fully ionised acceptors, which is very heavy doping, the Fermi level lies 0.23 eV above the valence-band edge. For the state with one more electron to be less than a tenth as populated as the assumed one, leaving degeneracy factors aside, the level between them must lie \(k_BT\ln10\) higher, at 0.59 eV or above. Both energies depend on the rough hole mass: with 0.6 instead of 1.2 free-electron masses they would be 0.18 eV lower. Incomplete ionisation or lighter doping raises the Fermi level and makes the condition stricter. Full ionisation is optimistic: for a discrete acceptor level 0.2 to 0.25 eV above the valence band with degeneracy 4, roughly the range of aluminium in SiC, only about 40 % of the acceptors are ionised, the Fermi level lies at 0.37 to 0.39 eV, and the required level is 0.73 to 0.75 eV. If the charge changes and the controlling barrier shifts by 0.5 eV, \(D\) changes by a factor of \(e^{0.5/0.1551}\approx25\). A small population is therefore not enough: in equilibrium the charge states contribute in proportion to population times their own \(D\), and a state one tenth as populated with a barrier 0.5 eV lower raises \(D\) by a factor of 3.2. Equation (1) can still describe each charge state separately, with its own rates, where the path is the same; the numbers in (21) cannot be carried over. The numerical output lists the main inputs and the Fermi level for the hole mass of 1.2.

## Computed results

```
INPUTS (rough, round)
lattice constant a              0.436 nm
barrier out of T_C              3.0 eV
barrier out of T_Si             1.2 eV
attempt frequency per path      10 THz
temperature                     1800 K
RESULTS
hop length d                    0.1888 nm
thermal energy kT               0.1551 eV
escape rate from T_C            1.594e+05 1/s
escape rate from T_Si           1.747e+10 1/s
mean stay on T_C                6.274e-06 s
mean stay on T_Si               5.725e-11 s
occupation of T_Si              9.125e-06
harmonic mean H                 3.188e+05 1/s
diffusivity D                   1.894e-11 cm2/s
diffusivity D (converted)       1.894e-15 m2/s
rms displacement in 1 s         106.6 nm
arithmetic mean overstates D by 2.740e+04 times
double hops that return         0.25
T_C to T_C hop length           0.3083 nm
D from T_C-only walk            1.894e-11 cm2/s
D at 1400 K                     7.540e-14 cm2/s
D at 1600 K                     1.688e-12 cm2/s
D at 1800 K                     1.894e-11 cm2/s
D at 2000 K                     1.310e-10 cm2/s
D / (d^2 rate_C / 6) from the master equation
  rate_S/rate_C = 0.1           0.182
  rate_S/rate_C = 1             1.000
  rate_S/rate_C = 3             1.500
  rate_S/rate_C = 10            1.818
  rate_S/rate_C = 100           1.980
CHECKS
Monte Carlo D / formula D       0.9839
test barriers, 1/kT             1.0, 0.8 eV, 8 1/eV
activation energy, numerical    0.9664 eV
activation energy, weighted     0.9664 eV
NEGLECTED EFFECTS
assumed memory time             10 periods
memory at T_Si changes D by <   1.73 %
short cut, assumed extra barrier 0.5 eV
short cut adds to D             15.9 %
saddle tunnelling (10 THz) adds 0.30 %
assumed linear expansion        5e-06 1/K
thermal expansion adds          1.51 %
barrier error of 0.1 eV: factor 1.91
assumed gap at 1800 K           1.7 eV
assumed masses (e, h)           0.7, 1.2 m_e
assumed acceptor density        1e+20 1/cm3
intrinsic carrier density       1.35e+18 1/cm3
Fermi level above valence edge  0.234 eV
level needed for <10 % next charge state 0.591 eV
```
